# Gate Screening and the Acoustic Plasmon of an Inversion Layer

An inversion layer of areal electron density $n$ lies in the plane $z=0$. The semiconductor, of relative permittivity $\varepsilon_s$, fills $z>0$. An oxide of relative permittivity $\varepsilon_{ox}$ fills $-d<z<0$, and an ideally conducting metal gate lies at $z=-d$. The electrons have charge $-e$, with $e>0$, and an isotropic in-plane mass $m$. SI units are used in the formulas. All wave quantities vary as $\exp(iqx-i\omega t)$ with $q>0$.

The layer is first treated as a thin, cold sheet without collisions, with one occupied subband. The wave is weak, so products of wave amplitudes are dropped, and slow compared with light, so its field is electrostatic. The substrate has no mobile carriers, as when its dopants are frozen out at low temperature. Mobile carriers would act as a second gate if they were close enough to the layer and conducted well enough at the frequency of the wave.

Let $u(x,t)$ be the displacement of the electrons along $x$. A stretched region loses density, $\delta n=-n\,\partial u/\partial x$, so the wave carries the sheet charge

$$\sigma=-e\,\delta n=en\,\frac{\partial u}{\partial x}.$$

The force on an electron is $-eE_x=+e\,\partial\phi/\partial x$, where $\phi$ is the potential of the wave in the sheet. Newton's law is therefore

$$m\,\frac{\partial^2u}{\partial t^2}=e\,\frac{\partial\phi}{\partial x}.$$

For the assumed wave the two relations become $\sigma=ienq\,u$ and $-m\omega^2u=ieq\,\phi$. Substituting $u=\sigma/(ienq)$ in the second and multiplying by $ienq$ gives $-m\omega^2\sigma=-ne^2q^2\phi$, or

$$\omega^2=\frac{ne^2q^2}{m}\,\frac{\phi}{\sigma}.$$

The surroundings enter through the ratio $\phi/\sigma$ alone. Away from the sheet there is no wave charge, so $\phi(x,z)=f(z)e^{iqx-i\omega t}$ obeys Laplace's equation, $f''=q^2f$. The solution must vanish deep in the semiconductor. It must also vanish at the gate, whose voltage is held fixed. With $f(0)=\Phi$,

$$f=\Phi e^{-qz}\ (z>0),\qquad f=\Phi\,\frac{\sinh[q(z+d)]}{\sinh(qd)}\ (-d<z<0).$$

The normal displacement field is $D_z=-\varepsilon_0\varepsilon f'$. Just above the sheet it is $+\varepsilon_0\varepsilon_sq\Phi$, and just below it is $-\varepsilon_0\varepsilon_{ox}q\coth(qd)\,\Phi$. Gauss's law equates the jump to the sheet charge:

$$\sigma=\varepsilon_0q\,[\varepsilon_s+\varepsilon_{ox}\coth(qd)]\,\Phi.$$

Inserting $\Phi/\sigma$ in the expression for $\omega^2$ gives the dispersion

$$\omega^2=\frac{ne^2q}{m\varepsilon_0[\varepsilon_s+\varepsilon_{ox}\coth(qd)]}.$$

When $qd\gg1$, $\coth(qd)\to1$ and the field of the wave dies out before it reaches the gate. The result is the square-root law of an ungated sheet between two half-spaces,

$$\omega_{\rm un}^2=\frac{ne^2q}{m\varepsilon_0(\varepsilon_s+\varepsilon_{ox})}.$$

For the opposite limit, put $x=qd$ (from here on $x$ denotes this product, except in derivatives along the sheet), $r=\varepsilon_s/\varepsilon_{ox}$ and

$$s^2=\frac{ne^2d}{m\varepsilon_0\varepsilon_{ox}}.$$

Taking $\varepsilon_{ox}$ out of the bracket in the dispersion and using $q=q^2d/x$ gives

$$\frac{\omega^2}{s^2q^2}=\frac{1}{x\coth x+rx}.$$

From $\cosh x=1+x^2/2+\dots$ and $\sinh x/x=1+x^2/6+\dots$ it follows that $x\coth x=1+x^2/3+\dots$. Expanding the reciprocal to second order,

$$\frac{\omega^2}{s^2q^2}=1-rx+\left(r^2-\tfrac13\right)x^2+\dots$$

The square root follows from $\sqrt{1+a}=1+a/2-a^2/8+\dots$. The second-order coefficient is $\tfrac12(r^2-\tfrac13)-\tfrac18r^2$, so

$$\frac{\omega}{sq}=1-\frac{rx}{2}+\left(\frac{3r^2}{8}-\frac16\right)x^2+\dots$$

Thus $\omega\to sq$: the plasmon has become a sound-like wave. Two conditions are needed, $qd\ll1$ and $(\varepsilon_s/\varepsilon_{ox})qd\ll1$. The second is the stricter one if $\varepsilon_s>\varepsilon_{ox}$, as for silicon under silicon dioxide.

The cause can be seen in $\Phi/\sigma$. Without a gate this ratio is $1/[\varepsilon_0q(\varepsilon_s+\varepsilon_{ox})]$, which grows without limit as $q\to0$, because charge far away along the sheet still contributes. With a gate, each charge is accompanied by an opposite charge on the metal, and $\Phi/\sigma$ tends to $d/(\varepsilon_0\varepsilon_{ox})=1/C$, where $C$ is the oxide capacitance per area. Each piece of the layer then acts as its own parallel-plate capacitor, $\phi=\sigma/C$. With this local relation, the equation of motion becomes an ordinary wave equation,

$$\frac{\partial^2u}{\partial t^2}=\frac{ne^2}{mC}\,\frac{\partial^2u}{\partial x^2},$$

whose speed is $s$. In the same thin-sheet model the static density obeys $en=C(V_g-V_t)$, where $V_g$ is the gate voltage and $V_t$ the threshold. Hence

$$s^2=\frac{e(V_g-V_t)}{m}.$$

At fixed overdrive $V_g-V_t$ the oxide thickness drops out of the speed. At fixed density it does not.

The passage between the two laws is measured by the local exponent $p=d\ln\omega/d\ln q$. The logarithm of the dispersion is $\ln\omega=\frac12\ln q-\frac12\ln[\varepsilon_s+\varepsilon_{ox}\coth x]$ plus a constant. Since $d/d\ln q=x\,d/dx$ and $d\coth x/dx=-1/\sinh^2x$,

$$p=\frac12\left[1+\frac{\varepsilon_{ox}\,x}{\sinh^2x\,(\varepsilon_s+\varepsilon_{ox}\coth x)}\right].$$

For small $x$ the fraction tends to $(\varepsilon_{ox}/x)/(\varepsilon_{ox}/x)=1$, so $p\to1$. For large $x$ it vanishes and $p\to\frac12$. If $\varepsilon_s>\varepsilon_{ox}$, a convenient mark between the regimes is the point where gate side and semiconductor side contribute equally to the bracket of the dispersion, $\tanh(qd)=\varepsilon_{ox}/\varepsilon_s$.

Collisions set a further limit. A friction force $-m\dot u/\tau$, with $\tau$ the momentum relaxation time, changes $\omega^2$ on the left of the dispersion to $\omega^2+i\omega/\tau$. Writing $\omega_0$ for the collisionless frequency, the roots at real $q$ are

$$\omega=-\frac{i}{2\tau}\pm\sqrt{\omega_0^2-\frac{1}{4\tau^2}}.$$

A disturbance oscillates only if $\omega_0\tau>\frac12$. Since $\omega_0\to0$ with $q$, this fails at sufficiently long wavelength. Far below the limit the slower root is $\omega\simeq-i\omega_0^2\tau=-is^2\tau q^2$, which describes diffusion of charge with diffusion constant $s^2\tau$. Acoustic waves are therefore confined to a window: the wave must be long enough for the gate to screen it and short enough to oscillate before it relaxes. Their frequency is close to $sq$ only well inside the window, where $4\omega_0^2\tau^2\gg1$ as well.

Take an electron layer on Si(100) under SiO$_2$ at 4.2 K, with rough typical values: $n=2\times10^{12}$ cm$^{-2}$, $m=0.19\,m_e$, $d=10$ nm, $\varepsilon_s=11.7$, $\varepsilon_{ox}=3.9$ and mobility $10^4$ cm$^2$/Vs. The overdrive is $end/(\varepsilon_0\varepsilon_{ox})=0.928$ V, and

$$s=\sqrt{\frac{(1.602\times10^{-19}\ \mathrm C)(0.928\ \mathrm V)}{0.19\,(9.109\times10^{-31}\ \mathrm{kg})}}=9.27\times10^5\ \mathrm{m/s},$$

or $9.27\times10^7$ cm/s. For a wavelength of 2 µm, $qd=0.0314$ and $rqd=0.094$. The acoustic law gives $f=s/\lambda=0.463$ THz. The first-order factor is $1-0.094/2=0.953$, and the full factor is 0.956, so the dispersion gives $f=0.443$ THz, a quantum of 1.83 meV. At the same density and wavelength the ungated law gives 1.307 THz. The gate lowers the frequency by a factor of about three.

The dispersion of the ideal thin, cold sheet, evaluated without damping for the same parameters at other wavelengths, shows the crossover:

| $\lambda$ (nm) | $f$ (THz) | acoustic | ungated | $p$ | $\omega_0\tau$ |
|---|---|---|---|---|---|
| 5000 | 0.182 | 0.185 | 0.827 | 0.98 | 1.2 |
| 2000 | 0.443 | 0.463 | 1.307 | 0.96 | 3.0 |
| 200 | 3.30 | 4.63 | 4.13 | 0.745 | 22 |
| 50 | 8.09 | 18.5 | 8.27 | 0.56 | 55 |

The two contributions to the bracket are equal at $qd=0.347$, a wavelength of 181 nm. At 200 nm, close to this point, neither limiting law is accurate, although $qd$ is still only 0.31. The acoustic law fails this early because $r\,qd=0.94$ is already close to one.

The dispersion was tested by a calculation that assumes neither plane waves nor the potential found above. Poisson's equation was solved on a two-dimensional grid with 64 cells along one 2 µm period, and the coupled motion of the cells was diagonalized. The three lowest nonzero frequencies were 0.4428, 0.8484 and 1.2221 THz. The formula gives 0.4429, 0.8497 and 1.2261 THz at $q$, $2q$ and $3q$, a difference of at most 0.33 %. A separate numerical solution for the sheet potential, at $q=10^{-5}$ nm$^{-1}$, gave exponents of 0.9998 with the gate and 0.5000 without it.

The mobility $\mu$ gives $\tau=m\mu/e=1.08$ ps, so $\omega_0\tau=3.0$ for the 2 µm wave. Damping lowers its frequency to 0.437 THz. The amplitude falls by a factor $1/e$ in $2\tau=2.2$ ps, about one period, so this is a strongly damped wave. With the acoustic law, $\omega_0\tau>\frac12$ requires $\lambda<4\pi s\tau=12.6$ µm.

The thin-sheet assumption can be examined with the Fang–Howard density profile $g(z)=\frac12b^3z^2e^{-bz}$, which corresponds to the amplitude $\zeta=\sqrt{b^3/2}\,z\,e^{-bz/2}$. Suppose the wave changes the density without changing this profile. The fraction of charge deeper than $z$ is $P=e^{-t}(1+t+t^2/2)$, with $t=bz$. As $q\to0$ all field lines run to the gate, so the field at depth $z$ comes from the charge beyond it: $f'=\sigma P/(\varepsilon_0\varepsilon_s)$. The potential averaged over the layer then exceeds $\sigma d/(\varepsilon_0\varepsilon_{ox})$ by $\sigma/(\varepsilon_0\varepsilon_s)$ times

$$\int_0^\infty g(z)\int_0^zP\,dz'\,dz=\int_0^\infty P^2dz=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)=\frac{33}{16b}.$$

The first equality is an integration by parts with $g=-P'$. The layer thus adds $33/(16b\varepsilon_s)$ to $d/\varepsilon_{ox}$.

The decay constant $b$ minimizes the energy per electron. With mass $m_z$ normal to the surface, the kinetic part is $(\hbar^2/2m_z)\int\zeta'^2dz=\hbar^2b^2/(8m_z)$. The fixed depletion charge, of areal number $N_d$, pushes the electrons towards the oxide with a nearly uniform field and contributes $e^2N_d\langle z\rangle/(\varepsilon_0\varepsilon_s)$, where $\langle z\rangle=3/b$. The mutual repulsion contributes half of $e^2n/(\varepsilon_0\varepsilon_s)$ times $33/(16b)$. Setting the derivative of the sum to zero gives

$$b^3=\frac{12m_ze^2}{\varepsilon_0\varepsilon_s\hbar^2}\left(N_d+\frac{11}{32}n\right).$$

For $m_z=0.916\,m_e$ and $N_d=3\times10^{11}$ cm$^{-2}$, $b=1.30$ nm$^{-1}$. With its profile held fixed, the layer acts like 0.53 nm of extra oxide. If $b$ instead follows the density, differentiating the minimized energy per area twice with respect to $n$ multiplies this by $1-\frac16\,\frac{11n/32}{N_d+11n/32}=0.88$, which leaves 0.47 nm. A self-consistent Hartree profile in place of the trial function gives 0.46 nm, and 0.50 nm if the image potential of the oxide is included. For the fixed profile the added thickness is 5.3 % of the oxide. In the limit $q\to0$ this would raise the frequency by $\sqrt{1.053}-1=2.6$ %. Solving Poisson's equation with the profile at the actual $q$ gives $+2.1$ %. Holding the profile fixed slightly overstates the effect: the quantum of the wave is far below the subband gaps, so the profile follows the density. The factor 0.88 found above gives the size of this correction to the added thickness.

The electrons are also not cold in the mechanical sense, since they move at speeds up to the Fermi velocity $v_F$. Let $U=-e\phi$ be the potential energy in the wave. The linearized collisionless Boltzmann equation for a degenerate layer with density of states $\mathcal D$ gives

$$\delta n=\mathcal DU\left\langle\frac{qv_F\cos\theta}{\omega-qv_F\cos\theta}\right\rangle=\mathcal DU\left[\frac{\omega}{\sqrt{\omega^2-q^2v_F^2}}-1\right],$$

where the brackets average over directions on the Fermi circle and $\omega>qv_F$. The field closes the loop through $U=V\delta n$, with $V=e^2\Phi/\sigma$. With $A=1/(V\mathcal D)$ the square bracket must equal $A$. Solving for the frequency,

$$\frac{\omega}{qv_F}=\frac{1+A}{\sqrt{A(2+A)}},\qquad \omega^2\simeq\omega_0^2+\tfrac34q^2v_F^2\quad(A\ll1).$$

The second form uses $n=\frac12\mathcal Dmv_F^2$, which makes $\omega_0^2=q^2v_F^2/(2A)$. Here $v_F=1.53\times10^7$ cm/s and $A=0.0149$. The ratio is 5.86, and the frequency rises by 1.1 %.

Exchange acts the other way. An electron on the Fermi circle, of radius $k_F$, interacts by exchange with the filled disc of its own spin and valley. Take the bare interaction of a thin ungated sheet, $e^2/(2\varepsilon_0\bar\varepsilon k)$, with $\bar\varepsilon=(\varepsilon_s+\varepsilon_{ox})/2$. In polar coordinates centred on that electron the chords have length $2k_F\cos\theta$, so

$$\mu_x=-\frac{e^2}{2\varepsilon_0\bar\varepsilon(2\pi)^2}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{e^2k_F}{2\pi^2\varepsilon_0\bar\varepsilon}.$$

This is $-29$ meV. As $\mu_x\propto n^{1/2}$, it adds $d\mu_x/dn=\mu_x/(2n)$ to $V$, a frequency shift of $\mu_x/(4nV)=-0.9$ %. It is a static estimate that leaves out correlation, the gate and the layer thickness, the last of which alone would reduce the shift by roughly a third to a half. It also assumes an isotropic compression of the Fermi disc. In a collisionless wave the disc is strained along $x$ only, and for the bare interaction this gives $\frac56$ of the static value, about $-0.7$ %. Simply added, the three shifts come to about $+2.4$ % of 0.443 THz.

The other assumptions are sound for the 2 µm wave. The Fermi energy, 12.6 meV, lies below the subband gaps of about 28 meV found in the Fang–Howard potential, and $k_BT$ is 3 % of it. These gaps are rough: a self-consistent Hartree potential gives about 25 meV, and about 23 meV with the image potential of the oxide, still well above the Fermi energy. The 50 nm row of the table only illustrates the formula: its quantum, 33 meV, exceeds these gaps, so the electrons' motion normal to the surface can no longer be ignored. The thickness correction also changes sign at short wavelength: with the fixed profile it is $-2$ % at 200 nm and $-13$ % at 50 nm, while Fermi motion adds $+2$ % and $+5$ %. Retardation enters through $\varepsilon_s\omega^2/(c^2q^2)=10^{-4}$. The inversion charge produces an oxide field of 0.93 MV/cm; the depletion charge raises this to about 1.07 MV/cm, well below the rough breakdown value of 10 MV/cm. For a barrier of roughly 3.1 eV and an oxide mass of $0.42\,m_e$, the tunnelling probability at a drop of 0.93 V is of order $e^{-108}$, which is negligible.

In a silicon transistor at room temperature the collisionless assumption fails for this wave. With a rough mobility of 500 cm$^2$/Vs, and density, mass and oxide unchanged, the 2 µm wave has $\omega_0\tau=0.15$. It does not propagate; its charge relaxes. Keeping the mass is a simplification: at 300 K nearly half of the electrons occupy the four valleys of heavier in-plane mass, which raises the average mass to about $0.23\,m_e$ and $\omega_0\tau$ to about 0.17, still far below $\frac12$. A scaled gate stack also strains the thin-sheet formula. For the low-temperature layer with an oxide of 1 nm at the same $n$ and $N_d$, the extra 0.47 nm would by itself raise $s$ by $\sqrt{1.47}-1$, or 21 %. The shifts from Fermi motion and exchange also grow there, since a thinner oxide lowers $V$, the interaction with which both effects compete. The exchange shift grows more slowly than $1/V$, because a gate this close also weakens the exchange interaction. For the low-temperature layer with a 10 nm oxide, the simple acoustic law lies about 5 % above the full dispersion at a wavelength of 2 µm. The numerical output below lists most of the values with more digits.

## Calculated quantities

```
density n = 2.00e+12 cm^-2
depletion charge = 3.0e+11 cm^-2
in-plane mass = 0.19, normal mass = 0.916 m_e
eps_s = 11.7, eps_ox = 3.9, ratio r = 3.00
oxide thickness d = 10.0 nm
gate overdrive = 0.9280 V
acoustic speed s = 9.2682e+07 cm/s
main wavelength = 2000 nm
q = 3.14159e-03 nm^-1, q d = 0.03142, r q d = 0.09425
full dispersion f = 0.4429 THz
full dispersion energy = 1.832 meV
acoustic law f = 0.4634 THz
omega/(s q): full 0.95582
omega/(s q): first order 0.95288, second 0.95604
ungated law f = 1.3073 THz
real-space modes 1,2,3 f = 0.4428, 0.8484, 1.2221 THz
dispersion at q,2q,3q f = 0.4429, 0.8497, 1.2261 THz
Poisson exponent at q = 1e-5 nm^-1, gate: 0.9998
Poisson exponent at q = 1e-5 nm^-1, no gate: 0.5000
crossover q d = 0.3466, wavelength = 181.3 nm
wavelength nm | f, acoustic, ungated THz | exponent | omega tau
  5000 | 0.1820, 0.1854, 0.8268 | 0.9818 | 1.24
  2000 | 0.4429, 0.4634, 1.3073 | 0.9566 | 3.01
   200 | 3.2974, 4.6341, 4.1339 | 0.7450 | 22.38
    50 | 8.0915, 18.5365, 8.2678 | 0.5577 | 54.92
mobility 4.2 K = 10000 cm2/Vs, tau = 1.080 ps
damped f = 0.4368 THz
shortest q for a wave, acoustic law: wavelength below 12.58 um
mobility 300 K = 500 cm2/Vs, omega tau = 0.150
Fang-Howard b = 1.3012 nm^-1, mean depth 3/b = 2.306 nm
added oxide-equivalent thickness = 0.528 nm
frequency shift, layer thickness = +2.12 %
Fermi energy = 12.60 meV, v_F = 1.527e+07 cm/s
A = 0.01486, omega/(q v_F) = 5.8648
frequency shift, Fermi motion = +1.11 %
exchange mu_x = -29.46 meV
frequency shift, exchange estimate = -0.87 %
subband gaps: same valleys 28.2 meV, other valleys 27.9 meV
kT/E_F at 4.2 K = 0.0287
retardation eps_s (omega/cq)^2 = 1.02e-04
oxide field = 0.928 MV/cm
barrier = 3.1 eV, oxide mass = 0.42 m_e
tunnelling exponent = 107.7
```
